# Multilayer Bragg peaks in the two-wave model

**Problem.** A model GaAs/AlAs superlattice has $N$ = 20 bilayers of period $D$ = 10 nm and fills $0<z<L=ND$. Each period consists of a layer A (GaAs) of thickness $\Gamma D$, with $\Gamma=1/3$, followed by a layer B (AlAs). The scattering-length densities (electron density times classical electron radius) are assumed to be $\rho_A$ = 0.004 nm⁻² and $\rho_B$ = 0.0029 nm⁻², so all numbers below are the model's.

Interfaces are sharp and there is no absorption. Both outer half-spaces have the mean density $\bar\rho=\rho_B+\Gamma\Delta\rho$, where $\Delta\rho=\rho_A-\rho_B$, so no vacuum surface reflects. The X-rays are s-polarised, with wavelength $\lambda=2\pi/k$ = 0.154 nm and in-plane wave number $k\cos\theta$; thus $\theta$ is the vacuum grazing angle.

Find the positions and heights of the Bragg peaks with two waves, and compare with the full wave equation.

## 1. Two-wave model

With refractive index $n^2=1-2\delta$ and $\delta=\lambda^2\rho/2\pi$, the field obeys

$$\psi''+\kappa^2\psi=4\pi[\rho(z)-\bar\rho]\,\psi,\qquad \kappa^2=k^2(\sin^2\theta-2\bar\delta),$$

where $\bar\delta=\lambda^2\bar\rho/2\pi$. The coefficient of $e^{2\pi imz/D}$ in $\rho(z)$, for $m\neq0$, is

$$\rho_m=\frac{\Delta\rho}{D}\int_0^{\Gamma D}e^{-2\pi imz/D}dz=\Delta\rho\,e^{-i\pi m\Gamma}\,\frac{\sin m\pi\Gamma}{\pi m}.$$

Near order $m\ge1$ put $g=m\pi/D$ and $\psi=u(z)e^{igz}+v(z)e^{-igz}$. The premises are weak contrast, $4\pi\Delta\rho\ll g^2$, and small detuning, $|\kappa-g|\ll g$. The model drops $u''$, $v''$ and all harmonics other than $e^{\pm igz}$, leaving

$$\begin{pmatrix}u\\v\end{pmatrix}'=K\begin{pmatrix}u\\v\end{pmatrix},\qquad K=\begin{pmatrix}i\varepsilon&-ic\\ic^*&-i\varepsilon\end{pmatrix},$$

$$\varepsilon=\frac{\kappa^2-g^2}{2g},\qquad c=\frac{2\pi\rho_m}{g}.$$

Since $K^2$ is $s^2=|c|^2-\varepsilon^2$ times the unit matrix, $e^{KL}=\cosh sL+(K/s)\sinh sL$. The boundary conditions $u(0)=1$ and $v(L)=0$ give

$$v(0)=\frac{-ic^*\sinh sL}{s\cosh sL-i\varepsilon\sinh sL}.$$

The reflectivity $R=|v(0)|^2$ therefore satisfies

$$\frac{R}{1-R}=|c|^2\left(\frac{\sinh sL}{s}\right)^2.\tag{1}$$

For real $s>0$, $\sinh(sL)/s$ exceeds $L$ and increases with $s$. For imaginary $s$ its modulus is at most $L$. The peak thus lies at the largest real $s$, that is, at $\varepsilon=0$.

## 2. Refraction shift

The condition $\varepsilon=0$ means $\kappa=m\pi/D$, or

$$\boxed{m\lambda=2D\sqrt{\sin^2\theta_m-2\bar\delta}}$$

To first order in $\bar\delta/\sin^2\theta_m$ this becomes

$$m\lambda\simeq2D\sin\theta_m\left(1-\frac{\bar\delta}{\sin^2\theta_m}\right).$$

Here $\bar\delta$ = 1.23 × 10⁻⁵. Because it is positive, the peaks move to larger angles:

| $m$ | No refraction | First-order form | Square-root form |
|---|---|---|---|
| 1 | 0.441° | 0.519° | 0.525° |
| 2 | 0.882° | 0.926° | 0.927° |
| 3 | 1.324° | 1.354° | 1.354° |

## 3. Extinction rule

The amplitude per period is

$$\boxed{a_m=|c|D=\frac{2\Delta\rho\,D^2\,|\sin m\pi\Gamma|}{\pi m^2}}$$

It vanishes when $m\Gamma$ is an integer, because the integral for $\rho_m$ then covers whole oscillations. For $\Gamma=1/3$, orders 3, 6, 9, … are absent from the two-wave model.

## 4. Saturation

At $\varepsilon=0$, equation (1) reads $R/(1-R)=\sinh^2(Na_m)$, so

$$\boxed{R_m=\tanh^2(Na_m)}$$

For $Na_m\ll1$ this is the kinematic value $(Na_m)^2$. For $Na_m\gg1$ it approaches 1 as $1-4e^{-2Na_m}$. The forward wave at the peak is

$$u(z)=\frac{\cosh[a_m(L-z)/D]}{\cosh Na_m},$$

so in a thick stack it decays by a factor $e$ over $1/a_m$ periods, which is 16.5 periods for $m=1$. The first-order peak grows as follows:

| $N$ | $(Na_1)^2$ | $\tanh^2(Na_1)$ |
|---|---|---|
| 5 | 0.0919 | 0.0866 |
| 20 | 1.47 | 0.701 |
| 60 | 13.2 | 0.997 |

## 5. Comparison with the full wave equation

A layer $j$ of thickness $d_j$ carries $(\psi,\psi')$ forward by

$$M_j=\begin{pmatrix}\cos\kappa_jd_j&\kappa_j^{-1}\sin\kappa_jd_j\\-\kappa_j\sin\kappa_jd_j&\cos\kappa_jd_j\end{pmatrix},\qquad\kappa_j^2=k^2\sin^2\theta-4\pi\rho_j.$$

One period has the matrix $M=M_BM_A$, and the stack has $T=M^N$, real with unit determinant. Matching to $e^{i\kappa z}+re^{-i\kappa z}$ in front and to an outgoing wave behind gives, for $R_{\rm full}=|r|^2$,

$$\frac{R_{\rm full}}{1-R_{\rm full}}=X(T)^2\equiv\frac{(T_{11}-T_{22})^2+(\kappa T_{12}+T_{21}/\kappa)^2}{4},\qquad X\ge0.$$

At the three angles $\theta_m$ used here $|\mathrm{tr}\,M|>2$, so define $\mu>0$ by $\cosh\mu=|\mathrm{tr}\,M|/2$. By the Cayley–Hamilton theorem, $M^N$ equals $\pm M\sinh N\mu/\sinh\mu$ plus a multiple of the unit matrix, which drops out of $X$. Hence

$$\frac{R_{\rm full}}{1-R_{\rm full}}=X(M)^2\,\frac{\sinh^2N\mu}{\sinh^2\mu}.\tag{2}$$

Equation (2) reproduces the two-wave peak when $\mu=a_m$ and $X(M)=\sinh a_m$. At the square-root angles $\theta_m$ the values are:

| $m$ | $a_m$ | $\mu$ | $X(M)$ | $\tanh^2(Na_m)$ | $R_{\rm full}$ |
|---|---|---|---|---|---|
| 1 | 0.0606 | 0.0603 | 0.0604 | 0.701 | 0.699 |
| 2 | 0.0152 | 0.0155 | 0.0155 | 0.0866 | 0.0899 |
| 3 | 0 | 1.10 × 10⁻⁴ | 1.27 × 10⁻⁴ | 0 | 6.48 × 10⁻⁶ |

The two allowed reflectivities agree within 5%. Dividing $\Delta\rho$ by 100 and multiplying $N$ by the same factor at fixed $\bar\rho$ keeps $Na_m$ unchanged while reducing the contrast. Equation (2) then gives 0.70147 for $m=1$, against the two-wave value 0.70150.

The third order keeps a residual reflectivity in the full solution. Halving $\Delta\rho$ at fixed $N$ and $\bar\rho$ divides it by 16.1, corresponding to an amplitude quadratic in $\Delta\rho$. The extinction rule therefore removes the part of the amplitude that is linear in the contrast.